# Switching factors 0, 1 and 2 for a coupling capacitance: verification in Python

```python
"""Switching factor of the coupling capacitance between two lines.

Result under test: charge supplied to line 1 = (Cg + k*Cc)*dV1,
with k = 1 - dV2/dV1, hence k = 0, 1, 2 for a neighbour that switches
together, stays still, or switches oppositely with equal swing.
Cg: capacitance of line 1 to fixed conductors; Cc: mutual capacitance;
dV1, dV2: voltage changes of line 1 and its neighbour.
For delay, matched lines and matched drivers that switch simultaneously,
with all other conductors held fixed, are sufficient for 0 and 2.
Circuit units: V, fF, kOhm, ps, mA, fC (kOhm*fF = ps, mA*ps = fC).
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import splu
from scipy.special import ellipk

# Rough dimensions and round parameters of a dense interconnect level
line_width, spacing, thickness, plane_gap = 40, 40, 80, 80   # nm
length = 50.0             # um
relative_permittivity = 2.7
swing = 0.7               # V
resistance = 5.0          # kOhm
permittivity = relative_permittivity * constants.epsilon_0 * 1e9  # fF/um


def make_field_solver(step, box_width, box_height, rectangles):
    """Return charge per length (fF/um * V) as a function of voltages.

    The outer box is grounded. Rectangles are (x0, x1, y0, y1) in nm.
    """
    nx, ny = box_width // step + 1, box_height // step + 1
    label = -np.ones((nx, ny), dtype=int)
    label[[0, -1], :] = 0
    label[:, [0, -1]] = 0
    for number, (x0, x1, y0, y1) in enumerate(rectangles, start=1):
        label[x0 // step:x1 // step + 1, y0 // step:y1 // step + 1] = number
    label = label.ravel()

    def path_laplacian(n):
        diagonal = np.full(n, 2.0)
        diagonal[[0, -1]] = 1.0
        off = -np.ones(n - 1)
        return sparse.diags([off, diagonal, off], [-1, 0, 1])

    laplacian = (sparse.kron(path_laplacian(nx), sparse.eye(ny))
                 + sparse.kron(sparse.eye(nx), path_laplacian(ny))).tocsr()
    free = np.flatnonzero(label == -1)
    free_rows = laplacian[free]
    factor = splu(free_rows[:, free].tocsc())

    def charges(voltages):
        potential = np.zeros(nx * ny)
        for number, voltage in enumerate(voltages, start=1):
            potential[label == number] = voltage
        potential[free] = factor.solve(-(free_rows @ potential))
        flux = laplacian @ potential
        return permittivity * np.array(
            [flux[label == n].sum() for n in range(1, len(voltages) + 1)])

    return charges


# Check the field solver against the exact zero-thickness stripline
strip_solver = make_field_solver(2, 480, 80, [(200, 280, 40, 40)])
strip_numeric = strip_solver([1.0])[0]
argument = np.pi * 80 / (2 * 80)
strip_exact = (4 * permittivity * ellipk(np.tanh(argument)**2)
               / ellipk(1 / np.cosh(argument)**2))
strip_error = strip_numeric / strip_exact - 1
assert abs(strip_error) < 0.04    # finite grid at the singular strip edges

# Order of conductors: left shield, line 1, neighbour, right shield
pitch = line_width + spacing
box_width = 4 * pitch + spacing
box_height = thickness + 2 * plane_gap
rectangles = [(spacing + n * pitch, spacing + n * pitch + line_width,
               plane_gap, plane_gap + thickness) for n in range(4)]


def extract_capacitances(solver):
    response = solver([0, 1, 0, 0]) * length
    return response[1] + response[2], -response[2]


coarse_cg, coarse_cc = extract_capacitances(
    make_field_solver(4, box_width, box_height, rectangles))
solver = make_field_solver(2, box_width, box_height, rectangles)
cg, cc = extract_capacitances(solver)
grid_change_cg, grid_change_cc = coarse_cg / cg - 1, coarse_cc / cc - 1
assert max(abs(grid_change_cg), abs(grid_change_cc)) < 0.04

# Neighbour voltage before, after, and expected factor
patterns = {
    "together": (0.0, swing, 0.0),
    "still, low": (0.0, 0.0, 1.0),
    "still, high": (swing, swing, 1.0),
    "opposite": (swing, 0.0, 2.0),
    "opposite, half swing": (swing / 2, 0.0, 1.5),
}
field_charge, field_factor = {}, {}
for name, (before, after, expected) in patterns.items():
    change = (solver([0, swing, after, 0])[1]
              - solver([0, 0, before, 0])[1]) * length
    field_charge[name] = change
    field_factor[name] = (change / swing - cg) / cc
    assert abs(field_factor[name] - expected) < 1e-7

# Two neighbours: the left shield is now allowed to switch as well
c_left = -solver([1, 0, 0, 0])[1] * length
both_opposite = (solver([0, swing, 0, 0])[1]
                 - solver([swing, 0, swing, 0])[1]) * length / swing
both_together = (solver([swing, swing, swing, 0])[1]
                 - solver([0, 0, 0, 0])[1]) * length / swing
c_rest = cg - c_left
assert np.isclose(both_opposite, c_rest + 2 * c_left + 2 * cc, rtol=1e-7)
assert np.isclose(both_together, c_rest, rtol=1e-7)

inverse_capacitance = np.linalg.inv([[cg + cc, -cc], [-cc, cg + cc]])


def resistor(value):
    return lambda difference: difference / value


def switch_pair(before, after, driver, neighbour_driver, start=0.0):
    """Integrate both voltages and the charge from the first driver."""
    end = 1000.0
    state = np.array([0.0, before, 0.0])
    intervals = [(0.0, end, after)]
    if start > 0:
        intervals = [(0.0, start, before), (start, end, after)]
    times, states = [], []
    for t0, t1, target in intervals:
        def derivative(t, y, target=target):
            current = driver(swing - y[0])
            neighbour_current = neighbour_driver(target - y[1])
            rates = inverse_capacitance @ [current, neighbour_current]
            return [rates[0], rates[1], current]
        samples = np.linspace(t0, t1, int((t1 - t0) / 0.05) + 2)
        solution = solve_ivp(derivative, (t0, t1), state, method="LSODA",
                             t_eval=samples, rtol=1e-9, atol=1e-12)
        assert solution.success
        times.append(solution.t)
        states.append(solution.y)
        state = solution.y[:, -1]
    return np.concatenate(times), np.concatenate(states, axis=1)


def half_crossing(times, states):
    """Time of the last half-swing crossing and charge supplied by then."""
    i = np.flatnonzero(states[0] < swing / 2)[-1]
    fraction = ((swing / 2 - states[0, i])
                / (states[0, i + 1] - states[0, i]))
    time = times[i] + fraction * (times[i + 1] - times[i])
    charge = states[2, i] + fraction * (states[2, i + 1] - states[2, i])
    return time, charge


def delay_factor(time):
    return (time / (resistance * np.log(2)) - cg) / cc


# Matched resistive drivers
ohmic = resistor(resistance)
delay, area, circuit_factor = {}, {}, {}
for name in ("together", "still, low", "opposite"):
    before, after, expected = patterns[name]
    times, states = switch_pair(before, after, ohmic, ohmic)
    delay[name] = half_crossing(times, states)[0]
    area[name] = trapezoid(1 - states[0] / swing, times)
    circuit_factor[name] = (states[2, -1] / swing - cg) / cc
    assert abs(circuit_factor[name] - expected) < 1e-5
    assert np.isclose(area[name], resistance * (cg + expected * cc),
                      rtol=1e-4)
    if name == "still, low":
        neighbour_peak = states[1].max()
    else:
        assert abs(delay_factor(delay[name]) - expected) < 1e-3

tau_even, tau_odd = resistance * cg, resistance * (cg + 2 * cc)
still_delay_formula = brentq(
    lambda t: np.exp(-t / tau_even) + np.exp(-t / tau_odd) - 1, 0, 500)
assert np.isclose(delay["still, low"], still_delay_formula, rtol=1e-4)
peak_time = (tau_even * tau_odd / (tau_odd - tau_even)
             * np.log(tau_odd / tau_even))
peak_formula = swing / 2 * (np.exp(-peak_time / tau_odd)
                            - np.exp(-peak_time / tau_even))
assert np.isclose(neighbour_peak, peak_formula, rtol=1e-4)

# Late switching leaves the total charge factor unchanged
late_start = 100.0
times, states = switch_pair(swing, 0, ohmic, ohmic, late_start)
late_charge_factor = (states[2, -1] / swing - cg) / cc
assert abs(late_charge_factor - 2) < 1e-5

# Saturating drivers: compare coupled motion with a single-line quadrature
saturation_current = 0.07   # mA


def saturating(difference):
    return saturation_current * np.tanh(
        difference / (saturation_current * resistance))


saturating_delay = {}
for name in ("together", "opposite"):
    before, after, expected = patterns[name]
    result = switch_pair(before, after, saturating, saturating)
    saturating_delay[name] = half_crossing(*result)[0]
    single_line_time = (cg + expected * cc) * quad(
        lambda v: 1 / saturating(swing - v), 0, swing / 2)[0]
    assert np.isclose(saturating_delay[name], single_line_time, rtol=1e-4)

# Opposite switching with unequal driver strengths
mismatch_factor = {}
for ratio in (0.5, 2.0):
    result = switch_pair(swing, 0, ohmic, resistor(ratio * resistance))
    mismatch_factor[ratio] = delay_factor(half_crossing(*result)[0])
assert mismatch_factor[2.0] < 2 < mismatch_factor[0.5]

# Nearly ideal, very fast neighbour
fast = resistor(resistance / 1000)
kick = cc / (cg + cc)
tau_still = resistance * (cg + cc)
fast_delay, fast_charge_factor = {}, {}
first_crossing = tau_still * np.log(2)
fast_cases = {
    "together": (0, swing, 0.0, -1, tau_still * np.log(2 * (1 - kick))),
    "opposite": (swing, 0, 0.0, 3, tau_still * np.log(2 * (1 + kick))),
    "opposite at half": (swing, 0, first_crossing, 3,
                         tau_still * (np.log(2) + np.log(1 + 2 * kick))),
}
for name, (before, after, start, expected, formula) in fast_cases.items():
    result = switch_pair(before, after, ohmic, fast, start)
    time, charge = half_crossing(*result)
    fast_delay[name] = time
    fast_charge_factor[name] = (charge / (swing / 2) - cg) / cc
    # The neighbour driver has a small but nonzero resistance
    assert abs(fast_charge_factor[name] - expected) < 0.02
    assert np.isclose(time, formula, rtol=0.02)


def distributed_delay(capacitance_matrix, initial_deviation, wire_kohm):
    """Far-end half-swing delay with wire resistance, 40 segments."""
    n = 40
    conductance = np.zeros((n, n))
    conductance[0, 0] = 1 / (resistance + wire_kohm / (2 * n))
    for i in range(n - 1):
        g = n / wire_kohm
        conductance[i, i] += g
        conductance[i + 1, i + 1] += g
        conductance[i, i + 1] -= g
        conductance[i + 1, i] -= g
    matrix = np.atleast_2d(capacitance_matrix)
    capacitance = np.kron(matrix, np.eye(n) / n)
    rates, modes = eigh(np.kron(np.eye(len(matrix)), conductance),
                        capacitance)
    start = np.repeat(initial_deviation, n)
    weights = modes[n - 1] * (modes.T @ capacitance @ start)
    return brentq(lambda t: weights @ np.exp(-rates * t) - 0.5, 0, 1000)


# Effects omitted from the lumped example; material values are rough
copper_resistivity = 5e-8       # ohm m, narrow line
hot_ratio = 1.3                 # generous allowance for heating above 300 K
dielectric_resistivity = 1e13   # ohm m
breakdown_field = 5.0           # MV/cm
wire_kohm = (copper_resistivity * length * 1e-6
             / (line_width * thickness * 1e-18) / 1000)
pair_matrix = np.array([[cg + cc, -cc], [-cc, cg + cc]])
wire_delay, hot_delay = {}, {}
for name, deviation in (("together", [1, 1]), ("still, low", [1, 0]),
                        ("opposite", [1, -1])):
    wire_delay[name] = distributed_delay(pair_matrix, deviation, wire_kohm)
    hot_delay[name] = distributed_delay(pair_matrix, deviation,
                                        hot_ratio * wire_kohm)
    if name != "still, low":
        equivalent = cg + patterns[name][2] * cc
        single = distributed_delay(equivalent, [1], wire_kohm)
        assert np.isclose(wire_delay[name], single, rtol=1e-8)
flight_time = (length * 1e-6 * np.sqrt(relative_permittivity)
               / constants.c * 1e12)
relaxation_time = (dielectric_resistivity * relative_permittivity
                   * constants.epsilon_0)
mean_field = swing / (spacing * 1e-7) / 1e6
assert flight_time < 0.1 * delay["together"]
assert relaxation_time > 1e6 * delay["opposite"] * 1e-12
assert mean_field < breakdown_field

print(f"width, spacing: {line_width}, {spacing} nm")
print(f"thickness, gap to each plane: {thickness}, {plane_gap} nm")
print(f"length: {length:.0f} um; permittivity: {relative_permittivity}")
print(f"swing: {swing} V; driver: {resistance} kOhm")
print(f"stripline solver error: {100 * strip_error:.2f} %")
print(f"4 nm vs 2 nm grid, Cg: {100 * grid_change_cg:.2f} %")
print(f"4 nm vs 2 nm grid, Cc: {100 * grid_change_cc:.2f} %")
print(f"Cg: {cg:.3f} fF; Cc: {cc:.3f} fF")
for name in patterns:
    print(f"field, {name}: Q = {field_charge[name]:.3f} fC, "
          f"k = {field_factor[name]:.3f}")
for name in ("together", "still, low", "opposite"):
    print(f"load, {name}: {field_charge[name] / swing:.3f} fF")
print(f"left-line coupling: {c_left:.3f} fF; rest: {c_rest:.3f} fF")
print(f"load, both neighbours together: {both_together:.3f} fF")
print(f"load, both neighbours opposite: {both_opposite:.3f} fF")
print(f"time constants even, odd: {tau_even:.2f}, {tau_odd:.2f} ps")
for name in delay:
    print(f"circuit, {name}: charge k = {circuit_factor[name]:.3f}")
    print(f"  half delay {delay[name]:.2f} ps, "
          f"delay k = {delay_factor(delay[name]):.3f}")
    print(f"  area delay {area[name]:.2f} ps")
print(f"still neighbour peak disturbance: {neighbour_peak:.4f} V")
print(f"opposite, {late_start:.0f} ps late: "
      f"charge k = {late_charge_factor:.3f}")
print(f"saturation current: {saturation_current} mA")
for name, value in saturating_delay.items():
    print(f"saturating driver, {name}: {value:.2f} ps")
for ratio, value in mismatch_factor.items():
    print(f"opposite, neighbour R ratio {ratio}: delay k = {value:.3f}")
print(f"r = Cc/(Cg+Cc): {kick:.4f}")
for name in fast_delay:
    print(f"fast, {name}: {fast_delay[name]:.2f} ps, charge k = "
          f"{fast_charge_factor[name]:.2f}, delay k = "
          f"{delay_factor(fast_delay[name]):.2f}")
print(f"rough copper resistivity: {copper_resistivity * 1e8:.1f} uOhm cm")
print(f"wire resistance: {wire_kohm:.3f} kOhm; hot ratio: {hot_ratio}")
for name in wire_delay:
    print(f"with wire, {name}: {wire_delay[name]:.2f} ps; "
          f"hot: {hot_delay[name]:.2f} ps")
print(f"flight time: {flight_time:.3f} ps")
print(f"rough dielectric resistivity: {dielectric_resistivity:.0e} ohm m")
print(f"dielectric relaxation time: {relaxation_time:.0f} s")
print(f"mean field: {mean_field:.3f} MV/cm; "
      f"rough breakdown: {breakdown_field:.0f} MV/cm")
print("no test failed")
```

Running it gives:

```
width, spacing: 40, 40 nm
thickness, gap to each plane: 80, 80 nm
length: 50 um; permittivity: 2.7
swing: 0.7 V; driver: 5.0 kOhm
stripline solver error: 1.24 %
4 nm vs 2 nm grid, Cg: 0.42 %
4 nm vs 2 nm grid, Cc: 0.62 %
Cg: 5.457 fF; Cc: 3.086 fF
field, together: Q = 3.820 fC, k = -0.000
field, still, low: Q = 5.980 fC, k = 1.000
field, still, high: Q = 5.980 fC, k = 1.000
field, opposite: Q = 8.140 fC, k = 2.000
field, opposite, half swing: Q = 7.060 fC, k = 1.500
load, together: 5.457 fF
load, still, low: 8.543 fF
load, opposite: 11.629 fF
left-line coupling: 3.078 fF; rest: 2.379 fF
load, both neighbours together: 2.379 fF
load, both neighbours opposite: 14.707 fF
time constants even, odd: 27.28, 58.14 ps
circuit, together: charge k = 0.000
  half delay 18.91 ps, delay k = 0.000
  area delay 27.28 ps
circuit, still, low: charge k = 1.000
  half delay 27.01 ps, delay k = 0.757
  area delay 42.71 ps
circuit, opposite: charge k = 2.000
  half delay 40.30 ps, delay k = 2.000
  area delay 58.14 ps
still neighbour peak disturbance: 0.0952 V
opposite, 100 ps late: charge k = 2.000
saturation current: 0.07 mA
saturating driver, together: 30.75 ps
saturating driver, opposite: 65.52 ps
opposite, neighbour R ratio 0.5: delay k = 2.431
opposite, neighbour R ratio 2.0: delay k = 1.390
r = Cc/(Cg+Cc): 0.3612
fast, together: 10.44 ps, charge k = -1.00, delay k = -0.79
fast, opposite: 42.79 ps, charge k = 3.00, delay k = 2.23
fast, opposite at half: 52.85 ps, charge k = 3.00, delay k = 3.17
rough copper resistivity: 5.0 uOhm cm
wire resistance: 0.781 kOhm; hot ratio: 1.3
with wire, together: 20.61 ps; hot: 21.11 ps
with wire, still, low: 29.48 ps; hot: 30.22 ps
with wire, opposite: 43.91 ps; hot: 45.00 ps
flight time: 0.274 ps
rough dielectric resistivity: 1e+13 ohm m
dielectric relaxation time: 239 s
mean field: 0.175 MV/cm; rough breakdown: 5 MV/cm
no test failed
```
